# Hyperpolarizabilities of a Two-Level Molecule and the Missing Level Shift: test program

```python
"""
Two-level molecule in a static field F, with H = H0 - F*d.
Result under test, for W = W0 - mu_g F - alpha F^2/2 - beta F^3/6 - gamma F^4/24:
    alpha = 2 mu^2/E,   beta = 6 mu^2 dmu/E^2,
    gamma = 24 mu^2 (dmu^2 - mu^2)/E^3,
so a centrosymmetric pair (dmu = 0) has beta = 0 and gamma = -24 mu^4/E^3.
E: excitation energy; mu: transition dipole; mu_g, mu_e: dipoles of the states;
dmu = mu_e - mu_g. All quantities are in atomic units unless a label says otherwise.
The reference values come from diagonalizing the Hamiltonian matrix.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const

mp.mp.dps = 60


def two_level_matrix(F, E, mu, mu_g, dmu):
    return [[-mu_g * F, -mu * F], [-mu * F, E - (mu_g + dmu) * F]]


def three_level_matrix(F, E1, mu01, E2, mu12):
    """Ground state, odd state at E1, even state at E2."""
    return [[0, -mu01 * F, 0], [-mu01 * F, E1, -mu12 * F], [0, -mu12 * F, E2]]


def lowest_precise(matrix):
    return min(list(mp.eigsy(mp.matrix(matrix), eigvals_only=True)))


def lowest(matrix):
    return np.linalg.eigvalsh(np.array(matrix, dtype=float))[0]


def response_from_derivatives(matrix_of_field):
    """Minus the first four field derivatives of the lowest eigenvalue at F = 0."""
    h = mp.mpf(10) ** (-8)
    m2, m1, z, p1, p2 = [lowest_precise(matrix_of_field(k * h))
                         for k in (-2, -1, 0, 1, 2)]
    return [float(-x) for x in ((p1 - m1) / (2 * h),
                                (p1 - 2 * z + m1) / h**2,
                                (p2 - 2 * p1 + 2 * m1 - m2) / (2 * h**3),
                                (p2 - 4 * p1 + 6 * z - 4 * m1 + m2) / h**4)]


def response_formulas(E, mu, dmu):
    return (2 * mu**2 / E, 6 * mu**2 * dmu / E**2,
            24 * mu**2 * (dmu**2 - mu**2) / E**3)


def gamma_three_level(E1, mu01, E2, mu12):
    return 24 * mu01**2 / E1**2 * (mu12**2 / E2 - mu01**2 / E1)


def series_terms(F, E, mu, dmu, count):
    """Terms of w = W + mu_g F by order in F, from w^2 - (E - dmu F) w = mu^2 F^2."""
    t = np.zeros(count + 1)
    for n in range(2, count + 1):
        source = mu**2 * F**2 if n == 2 else 0.0
        t[n] = (dmu * F * t[n - 1] + np.dot(t[1:n], t[1:n][::-1]) - source) / E
    return t


# Response coefficients against derivatives of the diagonalized energy,
# including both signs of dmu and mu, dmu = 0, and |dmu| = |mu|.
for E, mu, mu_g, dmu in [(0.1, 2.0, 1.0, 3.0), (0.1, 2.0, 0.0, 0.0),
                         (0.3, -1.5, 0.4, -0.7), (0.2, 1.0, -0.5, 1.0)]:
    numeric = response_from_derivatives(
        lambda F: two_level_matrix(F, E, mu, mu_g, dmu))
    size = abs(mu) + abs(dmu)
    scales = (size, size**2 / E, size**3 / E**2, size**4 / E**3)
    for found, expected, scale in zip(
            numeric, (mu_g,) + response_formulas(E, mu, dmu), scales):
        assert abs(found - expected) < 1e-8 * scale

# Worked model
E, mu, mu_g, dmu, F = 0.1, 2.0, 1.0, 3.0, 0.001
alpha, beta, gamma = response_formulas(E, mu, dmu)
_, beta_c, gamma_c = response_formulas(E, mu, 0.0)
numeric = response_from_derivatives(lambda f: two_level_matrix(f, E, mu, mu_g, dmu))
numeric_c = response_from_derivatives(lambda f: two_level_matrix(f, E, mu, 0.0, 0.0))

# Closed root of the quadratic, also at strong fields of both signs
for f in (-0.2, -0.01, 0.001, 0.05, 0.3):
    D = E - dmu * f
    root = -mu_g * f + (D - np.sqrt(D**2 + 4 * mu**2 * f**2)) / 2
    assert abs(root - lowest(two_level_matrix(f, E, mu, mu_g, dmu))) < 1e-13

# Square-root expansion at fixed D: the remainder after two terms is -2 mu^6 F^6/D^5
f = mp.mpf(10) ** (-8)
D = E - dmu * f
w = lowest_precise(two_level_matrix(f, E, mu, mu_g, dmu)) + mu_g * f
remainder = w + mu**2 * f**2 / D - mu**4 * f**4 / D**3
assert abs(remainder / (-2 * mu**6 * f**6 / D**5) - 1) < 1e-9

# Convergence radius: the series works just inside it and diverges just outside
radius = E / np.sqrt(dmu**2 + 4 * mu**2)
radius_c = E / (2 * abs(mu))
for difference, r in ((dmu, radius), (0.0, radius_c)):
    inside = series_terms(0.9 * r, E, mu, difference, 300)
    exact_inside = lowest(two_level_matrix(0.9 * r, E, mu, 0.0, difference))
    assert abs(inside.sum() - exact_inside) < 1e-12
    outside = series_terms(1.1 * r, E, mu, difference, 300)
    assert np.max(np.abs(outside[-20:])) > 1e3

# Energy at the chosen field, order by order
exact = lowest(two_level_matrix(F, E, mu, mu_g, dmu))
orders = [-mu_g * F, -alpha * F**2 / 2, -beta * F**3 / 6, -gamma * F**4 / 24]
error = exact - sum(orders)
fifth = series_terms(F, E, mu, dmu, 5)[5]
assert abs(error - fifth) < 0.2 * abs(fifth)  # sixth order is about a tenth of fifth

# Nonlinear energy for opposite fields: the smaller gap gives the larger lowering
w_plus = exact + mu_g * F
w_minus = lowest(two_level_matrix(-F, E, mu, mu_g, dmu)) - mu_g * F
assert w_plus < w_minus < 0
assert abs((w_plus - w_minus) / 2 + beta * F**3 / 6) < 1e-3 * abs(beta * F**3 / 6)

exact_c = lowest(two_level_matrix(F, E, mu, 0.0, 0.0))
quadratic_c = -alpha * F**2 / 2
quartic_c = -gamma_c * F**4 / 24
assert abs(exact_c - quadratic_c - quartic_c) < 0.01 * abs(quartic_c)

# Saturation of the induced dipole, from the ground eigenvector
saturation = []
for f in (0.001, 0.01, 0.1, 10.0):
    vector = np.linalg.eigh(np.array(two_level_matrix(f, E, mu, 0.0, 0.0)))[1][:, 0]
    dipole = 2 * mu * vector[0] * vector[1]
    assert abs(dipole - 2 * mu**2 * f / np.sqrt(E**2 + 4 * mu**2 * f**2)) < 1e-12
    assert dipole < alpha * f
    saturation.append((f, alpha * f, dipole))
assert abs(saturation[-1][2] - abs(mu)) < 1e-4

# A third level: positive, negative, and harmonic-oscillator (zero) cases
E2, mu12 = 0.15, 3.0
for e2, m12 in ((E2, mu12), (0.15, 1.0), (2 * E, np.sqrt(2) * mu)):
    found = response_from_derivatives(
        lambda f: three_level_matrix(f, E, mu, e2, m12))[3]
    assert abs(found - gamma_three_level(E, mu, e2, m12)) < 1e-8 * abs(gamma_c)
gamma_3 = gamma_three_level(E, mu, E2, mu12)
gamma_3_numeric = response_from_derivatives(
    lambda f: three_level_matrix(f, E, mu, E2, mu12))[3]
assert gamma_3 > 0 > gamma_three_level(E, mu, 0.15, 1.0)

# SI values of the atomic units
a0 = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
dipole_unit = const.e * a0
beta_unit = dipole_unit**3 / hartree**2
gamma_unit = dipole_unit**4 / hartree**3

print("INPUT (atomic units)")
print(f"E = {E:.3f}, mu = {mu:.3f}, mu_g = {mu_g:.3f}, dmu = {dmu:.3f}")
print(f"field F = {F:.4f} a.u. = {F * hartree / dipole_unit:.4e} V/m")
print("POLAR PAIR: formula | derivative of eigenvalue (a.u.)")
print(f"alpha = {alpha:.4f} | {numeric[1]:.4f}")
print(f"beta  = {beta:.3f} | {numeric[2]:.3f}")
print(f"gamma = {gamma:.2f} | {numeric[3]:.2f}")
print(f"beta  in SI = {beta * beta_unit:.4e} C^3 m^3 J^-2")
print(f"gamma in SI = {gamma * gamma_unit:.4e} C^4 m^4 J^-3")
print("CENTROSYMMETRIC PAIR, same E and mu (a.u.)")
print(f"beta  = {beta_c:.3f} | {abs(numeric_c[2]):.3f} (magnitude)")
print(f"gamma = {gamma_c:.2f} | {numeric_c[3]:.2f}")
print(f"gamma in SI = {gamma_c * gamma_unit:.4e} C^4 m^4 J^-3")
print("ENERGY OF POLAR PAIR AT F (hartree)")
for n, term in enumerate(orders, start=1):
    print(f"order {n} term = {term:.6e}")
print(f"sum through order 4 = {sum(orders):.12f}")
print(f"exact eigenvalue    = {exact:.12f}")
print(f"exact minus sum = {error:.3e}; order 5 term = {fifth:.3e}")
print("OPPOSITE FIELDS (hartree)")
print(f"+F: gap D = {E - dmu * F:.4f}, W + mu_g F = {w_plus:.6e}")
print(f"-F: gap D = {E + dmu * F:.4f}, W - mu_g F = {w_minus:.6e}")
print(f"half the difference = {(w_plus - w_minus) / 2:.6e}")
print("ENERGY OF CENTROSYMMETRIC PAIR AT F (hartree)")
print(f"order 2 term = {quadratic_c:.6e}, order 4 term = {quartic_c:.6e}")
print(f"exact eigenvalue = {exact_c:.8e}")
print("INDUCED DIPOLE, CENTROSYMMETRIC PAIR (a.u.)")
for f, linear, dipole in saturation:
    print(f"F = {f:.3f}: alpha F = {linear:.4f}, exact = {dipole:.4f}")
print("CONVERGENCE RADIUS IN F (a.u.)")
print(f"polar pair = {radius:.4f}, centrosymmetric pair = {radius_c:.4f}")
print("THIRD LEVEL ADDED TO CENTROSYMMETRIC PAIR (a.u.)")
print(f"E2 = {E2:.3f}, mu12 = {mu12:.3f}")
print(f"mu12^2/E2 = {mu12**2 / E2:.3f}, mu^2/E = {mu**2 / E:.3f}")
print(f"gamma = {gamma_3:.2f} | {gamma_3_numeric:.2f}")
print("all assertions hold")
```

Output:

```
INPUT (atomic units)
E = 0.100, mu = 2.000, mu_g = 1.000, dmu = 3.000
field F = 0.0010 a.u. = 5.1422e+08 V/m
POLAR PAIR: formula | derivative of eigenvalue (a.u.)
alpha = 80.0000 | 80.0000
beta  = 7200.000 | 7200.000
gamma = 480000.00 | 480000.00
beta  in SI = 2.3086e-49 C^3 m^3 J^-2
gamma in SI = 2.9930e-59 C^4 m^4 J^-3
CENTROSYMMETRIC PAIR, same E and mu (a.u.)
beta  = 0.000 | 0.000 (magnitude)
gamma = -384000.00 | -384000.00
gamma in SI = -2.3944e-59 C^4 m^4 J^-3
ENERGY OF POLAR PAIR AT F (hartree)
order 1 term = -1.000000e-03
order 2 term = -4.000000e-05
order 3 term = -1.200000e-06
order 4 term = -2.000000e-08
sum through order 4 = -0.001041220000
exact eigenvalue    = -0.001041219597
exact minus sum = 4.026e-10; order 5 term = 3.600e-10
OPPOSITE FIELDS (hartree)
+F: gap D = 0.0970, W + mu_g F = -4.121960e-05
-F: gap D = 0.1030, W - mu_g F = -3.882032e-05
half the difference = -1.199639e-06
ENERGY OF CENTROSYMMETRIC PAIR AT F (hartree)
order 2 term = -4.000000e-05, order 4 term = 1.600000e-08
exact eigenvalue = -3.99840128e-05
INDUCED DIPOLE, CENTROSYMMETRIC PAIR (a.u.)
F = 0.001: alpha F = 0.0800, exact = 0.0799
F = 0.010: alpha F = 0.8000, exact = 0.7428
F = 0.100: alpha F = 8.0000, exact = 1.9403
F = 10.000: alpha F = 800.0000, exact = 2.0000
CONVERGENCE RADIUS IN F (a.u.)
polar pair = 0.0200, centrosymmetric pair = 0.0250
THIRD LEVEL ADDED TO CENTROSYMMETRIC PAIR (a.u.)
E2 = 0.150, mu12 = 3.000
mu12^2/E2 = 60.000, mu^2/E = 40.000
gamma = 192000.00 | 192000.00
all assertions hold
```
